# Inferring the $\sigma_g^2$–$\sigma_u^2$ coupling in minimal-basis H₂

**Data.** I model H₂ with fixed nuclei, a spin-free Coulomb Hamiltonian and one real 1s function per atom, combined into orthonormal orbitals $g$ ($\sigma_g$) and $u$ ($\sigma_u$). These values are made for the exercise, with independent standard errors:

| Quantity | Value |
|---|---|
| Gap $W$ between the two $^1\Sigma_g^+$ states | 44.0 ± 0.2 eV |
| Ground-state occupation $n$ of $u$ | 0.025 ± 0.001 |
| Splitting $S$, $^1\Sigma_u^+$ above $^3\Sigma_u^+$ | 9.9 ± 0.1 eV |

I want the coupling $K$ of $\sigma_g^2$ to $\sigma_u^2$ and their diagonal energy difference $D$.

**Rules.** For orthonormal spin orbitals,

$$H=\sum_{pq}h_{pq}c_p^\dagger c_q+\tfrac14\sum_{pqrs}\langle pq\|rs\rangle c_p^\dagger c_q^\dagger c_sc_r,$$

where $\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$, and $p,r$ belong to electron 1 in the repulsion integral $\langle pq|rs\rangle$. Let $i,j$ be occupied in a determinant $\Phi$ and $a,b$ empty. The definitions $\Phi_i^a=c_a^\dagger c_i\Phi$ and $\Phi_{ij}^{ab}=c_a^\dagger c_b^\dagger c_jc_i\Phi$ put each new orbital in the place of the old one, which is maximum coincidence.

I normal-order $H$ relative to $\Phi$ by Wick's theorem. Full contractions give $E_0=\langle\Phi|H|\Phi\rangle$. The four single contractions of the two-body term are equal and turn $h_{pq}$ into the Fock element $f_{pq}=h_{pq}+\sum_j\langle pj\|qj\rangle$. A normal-ordered string annihilates $\Phi$ unless each of its operators creates a particle or a hole, so

$$H\Phi=E_0\Phi+\sum_{ia}f_{ai}\Phi_i^a+\tfrac14\sum_{ijab}\langle ab\|ij\rangle\Phi_{ij}^{ab}.$$

Each double replacement occurs four times. Projection gives

$$\langle\Phi_i^a|H|\Phi\rangle=h_{ai}+\sum_j\langle aj\|ij\rangle=f_{ai},\qquad\langle\Phi_{ij}^{ab}|H|\Phi\rangle=\langle ab\|ij\rangle,$$

and zero for three or more replacements. Adding $\epsilon\Phi_i^a$ to $\Phi$ changes the energy by $\epsilon^*f_{ai}+\epsilon f_{ai}^*$ to first order, so $f_{ai}$ vanishes for Hartree–Fock orbitals, which make the energy stationary.

**Forward model.** I take $\Phi=|g\alpha\,g\beta|$. Parity makes $f_{ug}=0$, so $\Phi$ is a Hartree–Fock determinant and the single replacements decouple. For $|u\alpha\,u\beta|$, spin orthogonality removes the second term of the double-replacement element, leaving $K=\langle uu|gg\rangle$. This is the Coulomb self-repulsion integral of the real density $gu$, hence positive. The gerade block is

$$H-E_0=\begin{pmatrix}0&K\\K&D\end{pmatrix}.$$

Its eigenvalues are $(D\pm W)/2$ with $W=2\sqrt{(D/2)^2+K^2}$. Writing $D=W\cos2\theta$ and $K=\tfrac W2\sin2\theta$, I find the ground state $(\cos\theta,-\sin\theta)$, so $n=2\sin^2\theta$.

**Inversion.** Eliminating $\theta$ gives the parameters and the correlation energy $E_c=(D-W)/2$:

$$K=\tfrac W2\sqrt{n(2-n)},\qquad D=W(1-n),\qquad E_c=-\tfrac12Wn.$$

**Errors.** To first order in the data errors,

$$\frac{\delta K}{K}=\frac{\delta W}{W}+\frac{1-n}{n(2-n)}\,\delta n,$$

$$\delta D=(1-n)\,\delta W-W\,\delta n,\qquad\frac{\delta E_c}{E_c}=\frac{\delta W}{W}+\frac{\delta n}{n}.$$

Adding the independent contributions in quadrature, I obtain for the model

- $K$ = 4.89 ± 0.10 eV,
- $D$ = 42.90 ± 0.20 eV,
- $E_c$ = -0.550 ± 0.022 eV.

The occupation supplies 95% of the variance of $K$, whereas the gap supplies 95% of that of $D$.

**Cross-check.** The determinants $|g\alpha\,u\beta|$ and $|u\alpha\,g\beta|$ have equal diagonal energies and differ by two replacements. The same rule couples them by $\langle ug|gu\rangle$, which equals $K$ for real orbitals. Their sum is the singlet and their difference the triplet, so $K=S/2$.

I therefore predict $S$ = 9.78 ± 0.20 eV without using the third datum. That datum differs from the prediction by 0.55 combined standard errors, so one coupling accounts for all three values within their errors.